# Logarithmic roughening of a smoothed oxidation front on silicon: a numerical check

```python
"""
Result under test: a flat oxidation front with independent reactions and
linear curvature smoothing has height variance
    w2(H) = Omega/(8 pi ell) * [ln u + gamma_E + E1(u)],
    u = 2 ell H Lambda^2, Lambda = 2 sqrt(pi)/c.
H: mean silicon thickness consumed; Omega: volume per reacted Si atom;
ell: smoothing length; c: cell side that sets the sharp
wavenumber cutoff Lambda (not a true average over cells); h: front depth.
All lengths are in nm. The front is two-dimensional. The program also tests
the saturated size law and the size of some effects left out of the model.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import exp1

rng = np.random.default_rng(271828)

# Inputs: rough typical values for dry oxidation of Si(001)
temperature = 1173.0          # K
gamma_interface = 1.0         # J/m2
barrier_share = 0.5
lattice_constant = 0.543      # nm
cell = 1.0                    # nm
oxide_density = 2.2           # g/cm3
oxide_molar_mass = 60.08      # g/mol
linear_parabolic_A = 200.0    # nm
initial_excess = 2.0          # extra rate / linear rate at zero thickness
initial_decay = 7.0           # nm
start_rms = 0.1               # nm
start_correlation = 10.0      # nm
patch = 1000.0                # nm

omega = lattice_constant**3 / 8
layer = lattice_constant / 4
ell = (barrier_share * gamma_interface * omega * 1e-27
       / (const.k * temperature)) * 1e9
cutoff = 2 * np.sqrt(np.pi) / cell
amplitude = omega / (2 * ell)
oxide_volume = oxide_molar_mass / oxide_density / const.N_A * 1e21
expansion = oxide_volume / omega


def variance(H):
    u = 2 * ell * H * cutoff**2
    return omega / (8 * np.pi * ell) * (np.log(u) + np.euler_gamma + exp1(u))


def laplacian(h, spacing):
    return (np.roll(h, 1, 0) + np.roll(h, -1, 0) + np.roll(h, 1, 1)
            + np.roll(h, -1, 1) - 4 * h) / spacing**2


def lattice_eigenvalues(n, spacing):
    k = 2 * np.pi * np.fft.fftfreq(n)
    return (4 - 2*np.cos(k)[:, None] - 2*np.cos(k)[None, :]) / spacing**2


# Interface work: change of true area when a small volume is added
n = 128
x = np.arange(n) * 2 * np.pi / n
dx = x[1]
X, Y = np.meshgrid(x, x, indexing="ij")
surface = 0.05 * np.cos(X - np.pi) * np.cos(Y - np.pi)
bump = 1e-4 * np.exp(-((X-np.pi)**2 + (Y-np.pi)**2) / (2 * 0.15**2))


def true_area(h):
    hx = (np.roll(h, -1, 0) - np.roll(h, 1, 0)) / (2 * dx)
    hy = (np.roll(h, -1, 1) - np.roll(h, 1, 1)) / (2 * dx)
    return np.sum(np.sqrt(1 + hx**2 + hy**2)) * dx**2


area_work = ((true_area(surface + bump) - true_area(surface - bump))
             / (2 * np.sum(bump) * dx**2))
curvature_center = laplacian(surface, dx)[n//2, n//2]
# The finite bump width averages the curvature by about two per cent.
assert abs(area_work / (-curvature_center) - 1) < 0.05

# Variance: integrate the mode spectrum over the plane
for H in (0.01, 0.5, 3.0):
    numerical = quad(lambda q: omega * (-np.expm1(-2*ell*q*q*H))
                     / (4*np.pi*ell*q), 0, cutoff)[0]
    assert abs(numerical / variance(H) - 1) < 1e-7
assert abs(variance(1e-5) / (omega*1e-5/cell**2) - 1) < 1e-3

# One lateral dimension: square-root growth instead of a logarithm
for a in (0.7, 5.0):
    f = lambda q: -np.expm1(-a*q*q) / (np.pi*q*q)
    line = quad(f, 0, 1)[0] + quad(f, 1, np.inf)[0]
    assert abs(line / np.sqrt(a/np.pi) - 1) < 1e-6

# Saturated patch: effect of doubling its side
saturated = []
for n in (128, 256):
    eig = lattice_eigenvalues(n, cell).ravel()[1:]
    saturated.append(np.sum(amplitude / eig) / (n*cell)**2)
size_step = saturated[1] - saturated[0]
assert abs(size_step / (omega*np.log(2)/(4*np.pi*ell)) - 1) < 2e-3

# Random reaction events with the full exponential curvature dependence
n, dH = 224, 0.0125
height = np.zeros((n, n))
event_height = omega / cell**2
simulated = {}
for step in range(1, 641):
    mean_events = dH / event_height * np.exp(ell*laplacian(height, cell))
    height += event_height * rng.poisson(mean_events)
    if step in (160, 640):
        simulated[step*dH] = np.var(height)
eig = lattice_eigenvalues(n, cell)
positive = eig > 1e-12
for H, measured in simulated.items():
    spectrum = omega * (-np.expm1(-2*ell*eig[positive]*H))
    spectrum /= 2*ell*eig[positive]
    expected = np.sum(spectrum) / (n*cell)**2
    # Finite sample, time step and retained nonlinearity: a few per cent.
    assert abs(measured/expected - 1) < 0.12
sim_increment = simulated[8.0] - simulated[2.0]
log_increment = omega*np.log(4)/(8*np.pi*ell)
# Subtraction raises the sampling error to about seven per cent.
assert abs(sim_increment/log_increment - 1) < 0.25
centered = height - np.mean(height)
sim_spectrum = np.abs(np.fft.fft2(centered))**2 * cell**2 / n**2
band = positive & (eig < 1/cell**2)
mode_prediction = omega*(-np.expm1(-16*ell*eig[band]))/(2*ell*eig[band])
spectrum_ratio = np.mean(sim_spectrum[band]/mode_prediction)
assert abs(spectrum_ratio - 1) < 0.12
sim_slope2 = np.mean((np.roll(height, -1, 0)-height)**2
                     + (np.roll(height, -1, 1)-height)**2)/cell**2
slope2 = omega/(2*ell*cell**2)
assert abs(sim_slope2/slope2 - 1) < 0.10
test_period = 3*layer
gaussian_average = np.exp(-2*np.pi**2*np.var(height)/test_period**2)
assert abs(np.mean(np.cos(2*np.pi*centered/test_period))
           - gaussian_average) < 0.025

# Size of the curvature exponent with all modes up to the cutoff
exponent_rms = np.sqrt(np.pi*ell*omega)/cell**2
exponent_numeric = ell*np.sqrt(quad(
    lambda q: q**3*amplitude/(2*np.pi), 0, cutoff)[0])
assert abs(exponent_rms/exponent_numeric - 1) < 1e-8

# Growth along the normal: an expanding sphere is an exact moving front
R, t, xs, ys = sp.symbols("R t x y", positive=True)
sphere = sp.sqrt((R+t)**2 - xs**2 - ys**2)
assert sp.simplify(sp.diff(sphere, t)**2 - 1 - sp.diff(sphere, xs)**2
                   - sp.diff(sphere, ys)**2) == 0

# Extra noise from half the squared slope, in unit parameters
m, dt, steps, copies = 6, 0.05, 800, 1500
ring = 2*np.eye(m) - np.roll(np.eye(m), 1, 0) - np.roll(np.eye(m), -1, 0)
K = np.kron(ring, np.eye(m)) + np.kron(np.eye(m), ring)
stationary = 0.5*np.linalg.pinv(K, hermitian=True)
propagator = expm(-K*dt)
noise_covariance = stationary - propagator @ stationary @ propagator.T


def covariance_root(matrix):
    values, vectors = np.linalg.eigh((matrix+matrix.T)/2)
    return vectors * np.sqrt(np.clip(values, 0, None))


noise_root = covariance_root(noise_covariance)
state = rng.standard_normal((copies, m*m)) @ covariance_root(stationary).T
integral = np.zeros(copies)
for _ in range(steps):
    integral += dt*0.5*np.sum(state*(state @ K), axis=1)/(m*m)
    state = (state @ propagator.T
             + rng.standard_normal((copies, m*m)) @ noise_root.T)
extra_simulated = m*m*np.var(integral)/(steps*dt)
K_values = np.linalg.eigvalsh(K)
extra_predicted = np.sum(0.5**2/(2*K_values[K_values > 1e-9]))/(m*m)
# Sampling error of this variance is about four per cent.
assert abs(extra_simulated/extra_predicted - 1) < 0.16
extra_noise = (omega/(16*np.pi*ell**3)
               * np.log(cutoff*patch/(2*np.pi)))
extra_integral = quad(lambda q: amplitude**2/(4*np.pi*ell*omega*q),
                      2*np.pi/patch, cutoff, limit=200)[0]
assert abs(extra_noise/extra_integral - 1) < 1e-7


# Thickness-dependent reaction rate and its damping of height differences
def rate_shape(oxide):
    return ((1+initial_excess*np.exp(-oxide/initial_decay))
            / (1+2*oxide/linear_parabolic_A))


gap = 1e-4
columns = solve_ivp(lambda time, H: rate_shape(expansion*H),
                    (0, 0.5), [0, gap], rtol=1e-11, atol=1e-13)
gap_ratio = (columns.y[1, -1]-columns.y[0, -1])/gap
rate_ratio = rate_shape(expansion*columns.y[0, -1])/rate_shape(0)
assert abs(gap_ratio/rate_ratio - 1) < 1e-4


def damping(H):
    d = 1e-5
    return -(np.log(rate_shape(expansion*(H+d)))
             - np.log(rate_shape(expansion*(H-d))))/(2*d)


H_example = 2.0/expansion
q_test = 0.5
mode = solve_ivp(lambda H, S: omega-2*(ell*q_test**2+damping(H))*S,
                 (0, H_example), [0], rtol=1e-9, atol=1e-13)
mode_integral = quad(lambda H: omega
    * (rate_shape(2.0)/rate_shape(expansion*H))**2
    * np.exp(-2*ell*q_test**2*(H_example-H)), 0, H_example)[0]
assert abs(mode.y[0, -1]/mode_integral - 1) < 1e-5


def damped_variance(oxide):
    H = oxide/expansion
    def contribution(age):
        memory = rate_shape(oxide)/rate_shape(expansion*(H-age))
        return (omega*memory**2*(-np.expm1(-2*ell*cutoff**2*age))
                / (8*np.pi*ell*age))
    return quad(contribution, 0, H)[0]


# Smoothing of starting roughness, from its real-space correlation function
start_left = (start_rms**2*start_correlation**2
              / (start_correlation**2+8*ell*H_example))
n, box = 256, 120.0
r = np.fft.fftfreq(n)*box
correlation = start_rms**2*np.exp(-(r[:, None]**2+r[None, :]**2)
                                  / start_correlation**2)
q = 2*np.pi*np.fft.fftfreq(n, box/n)
q2 = q[:, None]**2 + q[None, :]**2
start_numeric = np.fft.ifft2(np.fft.fft2(correlation)
                             * np.exp(-2*ell*H_example*q2)).real[0, 0]
assert abs(start_left/start_numeric - 1) < 1e-6

# Layer-periodic force
rough_ratio = amplitude/(2*layer**2/np.pi)
rough_temperature = (4*barrier_share*gamma_interface*(layer*1e-9)**2
                     / (np.pi*const.k))
layer_average = np.exp(-2*np.pi**2*variance(H_example)/layer**2)

print(f"Temperature: {temperature:.0f} K")
print(f"Interface energy (rough): {gamma_interface:.1f} J/m2")
print(f"Share of curvature work in barrier: {barrier_share:.2f}")
print(f"Silicon lattice constant: {lattice_constant:.3f} nm")
print(f"Volume per Si atom: {omega:.5f} nm3")
print(f"Atomic layer spacing: {layer:.4f} nm")
print(f"Smoothing length ell: {ell:.4f} nm")
print(f"Cell side setting the cutoff: {cell:.1f} nm; cutoff: {cutoff:.3f} 1/nm")
print(f"Oxide/silicon thickness ratio: {expansion:.3f}")
print(f"Omega/(2 ell): {amplitude:.5f} nm2")
print(f"Log prefactor Omega/(8 pi ell): {omega/(8*np.pi*ell):.6f} nm2")
print(f"Variance added per doubling of H: "
      f"{omega*np.log(2)/(8*np.pi*ell):.6f} nm2")
for oxide in (1.0, 2.0, 4.0, 8.0):
    H = oxide/expansion
    w2 = variance(H)
    print(f"Oxide {oxide:.0f} nm: H {H:.3f} nm, u {2*ell*H*cutoff**2:.2f}, "
          f"w2 {w2:.6f} nm2, w {np.sqrt(w2):.4f} nm")
    print(f"  no smoothing: w {np.sqrt(omega*H)/cell:.4f} nm; "
          f"lateral sqrt(2 ell H): {np.sqrt(2*ell*H):.3f} nm")
    print(f"  with changing rate: w {np.sqrt(damped_variance(oxide)):.4f} nm")
print(f"Simulated w2 at H=2 nm: {simulated[2.0]:.6f} nm2")
print(f"Simulated w2 at H=8 nm: {simulated[8.0]:.6f} nm2")
print(f"Increment, simulation / log law: {sim_increment:.6f} / "
      f"{log_increment:.6f} nm2")
print(f"Low-q spectrum, simulation/prediction: {spectrum_ratio:.3f}")
print(f"Saturated variance step on doubling L: {size_step:.6f} nm2")
print(f"H to relax longest wave in 100 nm patch: "
      f"{100**2/(8*np.pi**2*ell):.1f} nm")
print(f"RMS curvature exponent, long growth: {exponent_rms:.3f}")
print(f"Mean squared slope, long growth: {slope2:.4f}")
print(f"Mean speed excess from slope: {50*slope2:.2f} percent")
print(f"Normal-growth extra noise, {patch:.0f} nm patch: "
      f"{100*extra_noise:.2f} percent")
print(f"Extra-noise test, simulation/prediction: "
      f"{extra_simulated/extra_predicted:.3f}")
print(f"Rate model A: {linear_parabolic_A:.0f} nm; initial excess: "
      f"{initial_excess:.1f}; decay: {initial_decay:.1f} nm")
print(f"Rate at 2 nm oxide / initial rate: "
      f"{rate_shape(2.0)/rate_shape(0):.3f}")
print(f"Starting roughness: {start_rms:.2f} nm, correlation length: "
      f"{start_correlation:.0f} nm")
print(f"Starting roughness left at 2 nm oxide: {np.sqrt(start_left):.4f} nm")
print(f"Total w at 2 nm oxide, both sources: "
      f"{np.sqrt(start_left+variance(H_example)):.4f} nm")
print(f"Rough-front ratio (must exceed 1): {rough_ratio:.3f}")
print(f"Rough-front threshold temperature: {rough_temperature:.0f} K")
print(f"Layer-force average at 2 nm oxide: {layer_average:.4f}")
print("tests ok")
```

Output:

```
Temperature: 1173 K
Interface energy (rough): 1.0 J/m2
Share of curvature work in barrier: 0.50
Silicon lattice constant: 0.543 nm
Volume per Si atom: 0.02001 nm3
Atomic layer spacing: 0.1358 nm
Smoothing length ell: 0.6179 nm
Cell side setting the cutoff: 1.0 nm; cutoff: 3.545 1/nm
Oxide/silicon thickness ratio: 2.266
Omega/(2 ell): 0.01620 nm2
Log prefactor Omega/(8 pi ell): 0.001289 nm2
Variance added per doubling of H: 0.000893 nm2
Oxide 1 nm: H 0.441 nm, u 6.85, w2 0.003225 nm2, w 0.0568 nm
  no smoothing: w 0.0940 nm; lateral sqrt(2 ell H): 0.738 nm
  with changing rate: w 0.0549 nm
Oxide 2 nm: H 0.883 nm, u 13.71, w2 0.004118 nm2, w 0.0642 nm
  no smoothing: w 0.1329 nm; lateral sqrt(2 ell H): 1.044 nm
  with changing rate: w 0.0608 nm
Oxide 4 nm: H 1.765 nm, u 27.41, w2 0.005011 nm2, w 0.0708 nm
  no smoothing: w 0.1880 nm; lateral sqrt(2 ell H): 1.477 nm
  with changing rate: w 0.0653 nm
Oxide 8 nm: H 3.531 nm, u 54.83, w2 0.005904 nm2, w 0.0768 nm
  no smoothing: w 0.2658 nm; lateral sqrt(2 ell H): 2.089 nm
  with changing rate: w 0.0691 nm
Simulated w2 at H=2 nm: 0.006448 nm2
Simulated w2 at H=8 nm: 0.008310 nm2
Increment, simulation / log law: 0.001861 / 0.001787 nm2
Low-q spectrum, simulation/prediction: 1.005
Saturated variance step on doubling L: 0.001787 nm2
H to relax longest wave in 100 nm patch: 205.0 nm
RMS curvature exponent, long growth: 0.197
Mean squared slope, long growth: 0.0162
Mean speed excess from slope: 0.81 percent
Normal-growth extra noise, 1000 nm patch: 1.07 percent
Extra-noise test, simulation/prediction: 1.020
Rate model A: 200 nm; initial excess: 2.0; decay: 7.0 nm
Rate at 2 nm oxide / initial rate: 0.818
Starting roughness: 0.10 nm, correlation length: 10 nm
Starting roughness left at 2 nm oxide: 0.0979 nm
Total w at 2 nm oxide, both sources: 0.1170 nm
Rough-front ratio (must exceed 1): 1.380
Rough-front threshold temperature: 850 K
Layer-force average at 2 nm oxide: 0.0121
tests ok
```
